# The von Neumann–Wigner theorem and the noncrossing rule in molecules, part 1

(Sections cited here and not found follow in the second part.)

## Two states and a real matrix

Take two electronic states with the real symmetric Hamiltonian

$$h=\begin{pmatrix} a & b\\ b & d\end{pmatrix}=\bar E\,\mathbb 1+x_1\tau_z+x_2\tau_x,\qquad \bar E=\frac{a+d}{2},\quad x_1=\frac{a-d}{2},\quad x_2=b,$$

where $\tau_x,\tau_y,\tau_z$ are Pauli matrices on the two states. Since $\tau_z^2=\tau_x^2=\mathbb 1$ and $\tau_z\tau_x+\tau_x\tau_z=0$, we have $(h-\bar E)^2=(x_1^2+x_2^2)\mathbb 1$. The matrix $h-\bar E$ is traceless, so its eigenvalues are $\pm|x|$ and the gap is $s=2\sqrt{x_1^2+x_2^2}$. A sum of squares vanishes only if each term does, so a degeneracy needs two conditions. If $h$ depends on one bond length $R$, the point $(x_1,x_2)$ traces a curve in a plane, and a curve through the origin can be moved off it by an arbitrarily small shift. If $h$ depends on two coordinates, two equations in two unknowns can have a solution that survives small changes: a conical intersection. Around it, with $x=|x|(\cos\varphi,\sin\varphi)$, the upper eigenvector is $(\cos\frac{\varphi}{2},\sin\frac{\varphi}{2})$, which changes sign when $\varphi$ grows by $2\pi$. That sign is the geometric phase of the real case.

The theorem below extends this count to matrices of any size and to three symmetry classes.

## Setting

$H$ is an $N\times N$ Hermitian matrix: the clamped-nucleus electronic Hamiltonian in a finite basis, restricted to one block of all unitary symmetries. An antiunitary operator acts as $T\psi=U\psi^*$ with $U$ unitary, so that $\langle T\phi|T\psi\rangle=\langle\phi|\psi\rangle^*$, $T(c\psi)=c^*T\psi$ and $T^2=UU^*$. The condition $HT=TH$ reads $HU=UH^*$. The allowed Hamiltonians form a real vector space $X_n$ in one of three classes:

- $\beta=1$: $H$ commutes with a $T$ that has $T^2=+1$;
- $\beta=2$: no antiunitary symmetry acts within the block;
- $\beta=4$: $H$ commutes with a $T$ that has $T^2=-1$.

It is assumed that every Hermitian matrix obeying the stated condition is allowed. This is more than the absence of further commuting symmetries: a real Hamiltonian that only couples two sublattices of equal size, $\begin{pmatrix}0&B\\B^{T}&0\end{pmatrix}$, has its two middle levels meet at zero when $\det B=0$, which is a single condition. A level consists of $k$ states, with $k=1$ for $\beta=1,2$ and $k=2$ for $\beta=4$, and $N=nk$. One standard fact is used repeatedly: adding $K$ changes every Rayleigh quotient by at most the operator norm $\|K\|$, so by the min–max principle each ordered eigenvalue moves by at most $\|K\|$.

## The theorem

**Theorem.** Let $c_m=(m-1)+\tfrac12\beta\,m(m-1)$ and $c=c_2=1+\beta$, so that $c=2,3,5$.

(a) The matrices in $X_n$ in which a given run of $m$ consecutive levels coincides, while differing from the neighbouring levels, form a smooth submanifold $\mathcal D_m$ of codimension $c_m$. Near a point of $\mathcal D_2$ there are $c$ smooth functions $x_a(H)$ with independent gradients such that the gap is exactly $2|x(H)|$.

(b) Let $H(q)\in X_n$ be a $C^1$ family, with $q$ in an open set of $\mathbb R^d$ and $d<c$. For all $K\in X_n$ outside a set of measure zero, no two levels of $H(q)+K$ coincide at any $q$.

(c) Let $d\ge c$, $H(q_0)\in\mathcal D_2$, and let $J_{ai}=\partial x_a/\partial q_i$ have rank $c$ at $q_0$. For every small enough $K\in X_n$ the points near $q_0$ at which this pair of levels of $H(q)+K$ coincides form a manifold of dimension $d-c$.

Part (b) is a statement of genericity. It does not forbid a degeneracy when $d<c$; it says that almost every perturbation that respects the symmetry class removes it, however small.

## Lemma 1: normal forms

**Lemma 1.** On any $T$-invariant space there is an orthonormal basis in which $U=\mathbb 1$ (for $T^2=+1$) or $U=\mathbb 1\otimes i\sigma_y$ (for $T^2=-1$). The allowed Hermitian matrices have $\dim X_n=n+\tfrac12\beta\, n(n-1)$.

*Proof for $T^2=+1$.* Take $\psi\neq0$. The vector $f=\psi+T\psi$ obeys $Tf=T\psi+\psi=f$. If it vanishes, $T\psi=-\psi$, and then $f=i\psi$ obeys $Tf=-iT\psi=f$. Normalising by a real factor keeps $Tf=f$. If $\phi\perp f$, then $\langle f|T\phi\rangle=\langle Tf|T\phi\rangle=\langle f|\phi\rangle^*=0$, so the orthogonal complement is invariant and the step repeats. In the resulting basis $T$ only conjugates coefficients, $U=\mathbb 1$, and $HU=UH^*$ means that $H$ is real. A real symmetric matrix has $n$ diagonal entries and $n(n-1)/2$ independent off-diagonal ones.

*Case $\beta=2$.* Each off-diagonal entry has a real and an imaginary part, which gives $n+n(n-1)$.

*Proof for $T^2=-1$.* We have $\langle\psi|T\psi\rangle=\langle T\psi|T^2\psi\rangle^*=-\langle T\psi|\psi\rangle^*=-\langle\psi|T\psi\rangle$, hence $\psi\perp T\psi$. If $\phi$ is orthogonal to both, then $\langle T\psi|T\phi\rangle=\langle\psi|\phi\rangle^*=0$ and $\langle\psi|T\phi\rangle=-\langle T(T\psi)|T\phi\rangle=-\langle T\psi|\phi\rangle^*=0$, so the complement is invariant. The basis is built of pairs $f_j$ and $g_j=-Tf_j$, with $Tf_j=-g_j$ and $Tg_j=f_j$; on each pair $U$ has columns $(0,-1)$ and $(1,0)$, which is $i\sigma_y$. Eigenvalues are real, so each eigenspace of $H$ is $T$-invariant and therefore even-dimensional; this is Kramers degeneracy. Split $H$ into $2\times2$ blocks $H_{ij}=a_0\mathbb 1+\sum_a a_a\sigma_a$ with complex coefficients. The condition $UH^*U^\dagger=H$ becomes $\sigma_yH_{ij}^*\sigma_y=H_{ij}$. Because $\sigma_y\sigma_a^*\sigma_y=-\sigma_a$ for $a=x,y,z$, the left side is $a_0^*\mathbb 1-\sum_a a_a^*\sigma_a$. Thus $a_0$ is real and the $a_a$ are imaginary: $H_{ij}=a_0\mathbb 1+i\,\mathbf b\cdot\boldsymbol\sigma$, a quaternion with four real numbers. A diagonal block must equal its adjoint $a_0\mathbb 1-i\,\mathbf b\cdot\boldsymbol\sigma$, so $\mathbf b=0$ there. The block $H_{ji}=H_{ij}^\dagger$ is fixed by $H_{ij}$ and has the same form. The count is $n+4\cdot n(n-1)/2$. $\square$

## Lemma 2: two levels

**Lemma 2.** Every $h\in X_2$, of size $D=2k$, is $h=\bar E\,\mathbb 1+\sum_{a=1}^{c}x_a\Gamma_a$ with real $x_a$, traceless Hermitian $\Gamma_a$ and $\Gamma_a\Gamma_b+\Gamma_b\Gamma_a=2\delta_{ab}\mathbb 1$. Its levels are $\bar E\pm|x|$, and $x_a=\operatorname{tr}(\Gamma_ah)/D$.

*Proof.* For $\beta=1$ the matrices are $\tau_z,\tau_x$. For $\beta=2$ the upper off-diagonal entry is $x_2-ix_3$, which adds $x_3\tau_y$. For $\beta=4$ the diagonal blocks are multiples of the unit matrix and the upper off-diagonal block is a quaternion, written $x_2\mathbb 1-i(x_3\sigma_x+x_4\sigma_y+x_5\sigma_z)$. The upper block of $\tau_y\otimes\sigma_a$ is $-i\sigma_a$, so the set is $\tau_z,\ \tau_x,\ \tau_y\sigma_x,\ \tau_y\sigma_y,\ \tau_y\sigma_z$, with $\tau$ acting on the level index and $\sigma$ within a pair. Distinct $\tau$ matrices anticommute, and $\tau_y\sigma_a\tau_y\sigma_b+\tau_y\sigma_b\tau_y\sigma_a=\sigma_a\sigma_b+\sigma_b\sigma_a=2\delta_{ab}$. Then $(h-\bar E)^2=\tfrac12\sum_{ab}x_ax_b(\Gamma_a\Gamma_b+\Gamma_b\Gamma_a)=|x|^2\mathbb 1$. The eigenvalues of $h-\bar E$ are $\pm|x|$, and for $x\ne0$ zero trace makes the two multiplicities equal. The trace of the anticommutator gives $\operatorname{tr}(\Gamma_a\Gamma_b)=D\delta_{ab}$, hence the formula for $x_a$. $\square$

In the Kramers class $\tau_y$ alone is forbidden because it is odd under $T$, as is each $\sigma_a$. The three products $\tau_y\sigma_a$ are even; physically they are spin–orbit couplings between the two levels.

## Lemma 3: an exact effective Hamiltonian

Let $H_0\in\mathcal D_m$ have the eigenvalue $E_0$, let the $mk$ columns of $V_0$ be an orthonormal basis of its eigenspace chosen as in Lemma 1, and let $\rho$ be the distance from $E_0$ to the nearest other eigenvalue.

**Lemma 3.** For $H\in X_n$ near $H_0$ there is a smooth function $h(H)\in X_m$ whose eigenvalues are exactly the $mk$ eigenvalues of $H$ near $E_0$, and $\frac{d}{dt}h(H_0+tK)\big|_{t=0}=V_0^\dagger KV_0$.

*Proof.* For $\|H-H_0\|<\rho/2$, exactly $mk$ eigenvalues lie inside the circle $|z-E_0|=\rho/2$ and none on it. Define
$$P(H)=\frac{1}{2\pi i}\oint (z-H)^{-1}\,dz$$
counterclockwise on that circle. Inserting $(z-H)^{-1}=\sum_j|j\rangle\langle j|/(z-E_j)$, each enclosed pole has residue one, so $P$ projects on the cluster. The integrand is a rational function of the entries of $H$ with a denominator that does not vanish on the circle, so $P$ is smooth even where single eigenvectors are not.

Let $S=V_0^\dagger PV_0$. At $H_0$, $S=\mathbb 1$, so nearby $\|S-\mathbb 1\|<1$ and $S^{-1/2}$ is the binomial series in $S-\mathbb 1$, with real coefficients. Put $W=PV_0S^{-1/2}$ and $h=W^\dagger HW$. Using $P^\dagger P=P$, we get $W^\dagger W=S^{-1/2}SS^{-1/2}=\mathbb 1$. The $mk$ columns of $W$ are therefore an orthonormal basis of the range of $P$, which $H$ maps into itself. Hence $HW=Wh$, and $h$ has the cluster eigenvalues.

For the symmetry class, the range of $P$ and its complement are sums of eigenspaces and so $T$-invariant, which gives $UP^*=PU$. By the choice of $V_0$, $UV_0^*=V_0u$ with $u=\mathbb 1$ or $\mathbb 1\otimes i\sigma_y$. With $P_0=V_0V_0^\dagger$ and $u=V_0^\dagger UV_0^*$,
$$uS^*=V_0^\dagger U P_0^*P^*V_0^*=V_0^\dagger P_0\,U P^*V_0^*=V_0^\dagger PUV_0^*=Su .$$
The series has real coefficients, so $u(S^{-1/2})^*=S^{-1/2}u$, and $UW^*=PV_0\,u\,(S^{-1/2})^*=Wu$. Finally, using $HU=UH^*$ and the complex conjugate of $HW=Wh$,
$$hu=W^\dagger HUW^*=W^\dagger UH^*W^*=W^\dagger UW^*h^*=uh^*,$$
so $h\in X_m$.

For the derivative, $W(0)=V_0$ and $H_0V_0=E_0V_0$ give
$$\dot h=\dot W^\dagger H_0V_0+V_0^\dagger KV_0+V_0^\dagger H_0\dot W=E_0\,(\dot W^\dagger V_0+V_0^\dagger\dot W)+V_0^\dagger KV_0 ,$$
and the bracket is the derivative of $W^\dagger W=\mathbb 1$, which is zero. $\square$

## Proof of (a)

Let $\Phi(H)=h-\frac{\operatorname{tr}h}{mk}\mathbb 1$, a smooth map into the traceless part of $X_m$. By Lemma 1 that space has dimension $\dim X_m-1=c_m$. A Hermitian matrix has all eigenvalues equal exactly when it is a multiple of $\mathbb 1$, so near $H_0$ the set $\mathcal D_m$ is $\Phi^{-1}(0)$. By Lemma 3 the derivative of $\Phi$ sends $K$ to the traceless part of $V_0^\dagger KV_0$. It is onto: for traceless $\gamma\in X_m$ take $K=V_0\gamma V_0^\dagger$, which is Hermitian, has $V_0^\dagger KV_0=\gamma$, and is allowed because $UK^*U^\dagger=V_0\,u\gamma^*u^\dagger V_0^\dagger=K$. The implicit function theorem states that the zero set of a smooth map to $\mathbb R^{c_m}$ with onto derivative is locally the graph of a smooth function of the remaining $\dim X_n-c_m$ coordinates, which is the claim. For $m=2$, Lemma 2 applied to $h(H)$ gives $x_a(H)=\operatorname{tr}(\Gamma_ah(H))/D$ and the exact gap $2|x|$. $\square$

*Remark (a second count).* The tangent space of $\mathcal D_m$ can be built without $h$. Let the other levels of $H_0$ be distinct. The curves $e^{tA}H_0e^{-tA}$, with $A$ anti-Hermitian and commuting with $T$, keep the spectrum and have tangent $[A,H_0]$. The curves $H_0+tP_E$, with $P_E$ the projector on one distinct eigenvalue, shift that eigenvalue as a whole. In the eigenbasis the blocks are $[A,H_0]_{ij}=A_{ij}(E_j-E_i)$. They vanish where $E_i=E_j$, and any allowed block $K_{ij}$ with $E_i\neq E_j$ is reached by $A_{ij}=K_{ij}/(E_j-E_i)$, which is anti-Hermitian and, being divided by a real number, stays in the class. The projectors supply every diagonal block of a single level, which Lemma 1 shows to be scalar, and the scalar part of the cluster block. Only the traceless cluster block is missing, of dimension $c_m$. For $n=4$ the numerical rank of these tangents is $8,13,23$ within $\dim X_4=10,16,28$ for $m=2$, and $5,8,14$ for $m=3$, so the codimensions are $2,3,5$ and $5,8,14$.

## Lemma 4 and the proof of (b)

**Lemma 4.** If $f$ is a $C^1$ map from an open set of $\mathbb R^p$ to $\mathbb R^M$ with $p<M$, its image has measure zero.

*Proof.* The open set is a countable union of closed cubes. On a cube of side $\ell$ the derivative is bounded, so $|f(y)-f(y')|\le L|y-y'|$. Cut the cube into $\nu^p$ cubes of diameter $\sqrt p\,\ell/\nu$. Each image fits in a cube of side $2L\sqrt p\,\ell/\nu$, so the total volume is at most $\nu^{\,p-M}(2L\sqrt p\,\ell)^M$, which tends to zero as $\nu\to\infty$. A countable union of null sets is null. $\square$

*Proof of (b).* Let $M=\dim X_n$. A matrix with coincident levels lies in $\mathcal D_m$ for some $m\ge2$ and some run of levels, and there are finitely many such sets. Each is covered by countably many patches $y\mapsto G(y)$ with $y$ in an open set of $\mathbb R^{M-c_m}$. If $H(q)+K=G(y)$, then $K$ is in the image of $f(q,y)=G(y)-H(q)$, a $C^1$ map from dimension $d+M-c_m$. Since $c_m$ grows with $m$, $d<c\le c_m$, and this dimension is below $M$. Lemma 4 makes the set of bad $K$ null. $\square$

A null set contains no ball, so good $K$ exist arbitrarily close to zero. On a compact range of $q$ a family without degeneracy has a smallest gap $s_{\min}>0$ and keeps a positive gap under any change of norm below $s_{\min}/2$. Avoidance is stable, and a crossing with $d<c$ is not.

## Proof of (c)

The function $x(H(q)+K)$ is $C^1$ in $(q,K)$ and vanishes at $(q_0,0)$. By Lemma 3, $J_{ai}=\operatorname{tr}(\Gamma_aV_0^\dagger\,\partial_iH\,V_0)/D$. Choose $c$ coordinates $q'$ whose columns of $J$ are independent and call the others $q''$. The implicit function theorem solves $x=0$ for $q'$ as a $C^1$ function of $(q'',K)$, so the $d-c$ coordinates $q''$ label the seam. $\square$

To first order in the displacement the gap is $2|J\,\delta q|$. It opens linearly in the $c$ directions spanned by the rows of $J$, the branching space. If the rank of $J$ is below $c$, part (c) does not apply and the degeneracy may be lifted.

We have proved that a degeneracy of two levels within one symmetry block costs $c=1+\beta=2,3,5$ conditions, that with fewer coordinates almost every allowed perturbation removes it, and that with enough coordinates and $J$ of full rank it survives on a manifold of dimension $d-c$. What remains is to check $c$ numerically, to find which class a given molecule belongs to, and to work through an ionic–covalent example.
